# A positive Debye ladder for Cole-Cole permittivity with separate error bounds: verification in Python

```python
"""Positive Debye ladder for Cole-Cole relaxation.

Result under test: the normalized response 1/(1+(i w tau0)^alpha) equals
the integral of g(u)/(1+i w tau0 exp(u)) over u=ln(tau/tau0), with g>0.
The trapezoidal rule of spacing h turns it into Debye terms of weight h*g.
The spacing error is exponentially small in 1/h; the truncation error is
separate and is bounded by the tail mass of g times a kernel factor.
Symbols: log_w = ln(w tau0); q = exp(-pi^2/h); all errors are divided by
the relaxation strength. Dropped fast terms are added to eps_infinity.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def spectrum(u, alpha):
    return np.sin(pi*alpha)/(2*pi*(np.cosh(alpha*u)+np.cos(pi*alpha)))


def cole_cole(log_w, alpha):
    return 1/(1+np.exp(alpha*(log_w+0.5j*pi)))


def debye(log_w, u):
    return 1/(1+1j*np.exp(np.add.outer(log_w, u)))


def infinite_ladder(log_w, alpha, h, offset=0.0):
    n = int(np.ceil(45/(alpha*h)))
    u = offset+h*np.arange(-n, n+1)
    return debye(log_w, u) @ (h*spectrum(u, alpha))


def gauss_integral(func, a, b):
    """Composite 16-point Gauss-Legendre quadrature, panels of about 0.5."""
    x, w = np.polynomial.legendre.leggauss(16)
    edges = np.linspace(a, b, int(np.ceil((b-a)/0.5))+1)
    half = np.diff(edges)/2
    mid = (edges[1:]+edges[:-1])/2
    nodes = (mid[:, None]+half[:, None]*x).ravel()
    weights = (half[:, None]*w).ravel()
    return np.sum(weights*func(nodes))


def tail_mass(U, alpha):
    return np.arctan(np.sin(pi*alpha)
                     / (np.exp(alpha*U)+np.cos(pi*alpha)))/(pi*alpha)


def line_norm_bound(b, alpha):
    a_plus, a_minus = alpha*(pi+b), alpha*(pi-b)
    return (np.sin(pi*alpha)/(pi*alpha)
            * np.sqrt(a_plus*a_minus/(np.sin(a_plus)*np.sin(a_minus))))


def strip_width(alpha):
    return min(pi/2, pi*(1-alpha)/alpha)


def general_bound(alpha, h):
    b = strip_width(alpha)*np.linspace(0.02, 0.995, 400)
    return np.min(line_norm_bound(b, alpha)*(1+1/np.cos(b))
                  / np.expm1(2*pi*b/h))


def amplitude(alpha):
    return np.sin(pi*alpha)/(np.cos(pi*alpha/2)+np.cos(pi*alpha))


def remainder_bound(alpha, h):
    q2 = np.exp(-2*pi**2/h)
    return 2*np.sqrt(np.tan(pi*alpha)/(pi*alpha))*q2/(1-q2)


def sharp_bound(alpha, h):
    q = np.exp(-pi**2/h)
    return amplitude(alpha)*q/(1-q)+remainder_bound(alpha, h)


# ---- spectral representation and tail mass, by quadrature ----
spectral_dev = 0.0
for a in (0.3, 0.45, 0.7, 0.9):
    R = 40/a
    for lw in (-4.0, 0.0, 3.0):
        value = gauss_integral(
            lambda u: spectrum(u, a)/(1+1j*np.exp(lw+u)), -R, R)
        spectral_dev = max(spectral_dev, abs(value-cole_cole(lw, a)))
    assert abs(gauss_integral(lambda u: spectrum(u, a), -R, R)-1) < 1e-12
    for U in (0.0, 2.0, 9.0):
        tail = gauss_integral(lambda u: spectrum(u, a), U, U+R)
        assert abs(tail-tail_mass(U, a)) < 1e-12
assert spectral_dev < 1e-12

# ---- integral of |g| on shifted lines against its closed bound ----
for a, b in ((0.3, 1.2), (0.45, pi*0.999), (0.8, 0.6)):
    norm = gauss_integral(lambda x: abs(spectrum(x+1j*b, a)), -40/a, 40/a)
    assert norm <= line_norm_bound(b, a)*(1+1e-10)

# ---- spacing error: general bound, residue, sharp bound, decay rate ----
grid = np.linspace(-12, 12, 961)
for a in (0.3, 0.6, 0.8, 0.9):
    for h in (0.6, 0.4):
        for shift in (0.0, 0.3*h):
            err = infinite_ladder(grid, a, h, shift)-cole_cole(grid, a)
            assert np.max(abs(err)) <= general_bound(a, h)
for a in (0.3, 0.45):
    for h in (1.3, 0.9):
        for shift in (0.0, 0.3*h):
            err = infinite_ladder(grid, a, h, shift)-cole_cole(grid, a)
            pole = -grid+0.5j*pi
            Q = np.exp(2j*pi*(pole-shift)/h)
            residue_part = -2j*pi*spectrum(pole, a)*Q/(1-Q)
            assert np.max(abs(err-residue_part)) \
                <= remainder_bound(a, h)+1e-14
            assert np.max(abs(err)) <= sharp_bound(a, h)+1e-14


def measured_rate(a, h1, h2):
    e = [np.max(abs(infinite_ladder(grid, a, h)-cole_cole(grid, a)))
         for h in (h1, h2)]
    return np.log(e[0]/e[1])/(1/h2-1/h1)


rates = {}
for a, h1, h2 in ((0.45, 1.0, 0.7), (0.8, 0.5, 0.35)):
    rates[a] = (measured_rate(a, h1, h2), 2*pi*strip_width(a))
    assert abs(rates[a][0]/rates[a][1]-1) < 0.02

# ---- worked example: illustrative values, loosely after PMMA's secondary peak ----
alpha, strength, eps_inf = 0.45, 1.6, 2.6
f_peak, f_min, f_max = 10.0, 1e-2, 1e6          # Hz
tolerance = 1e-4                                # fraction of strength
tau0 = 1/(2*pi*f_peak)
log_band = np.linspace(np.log(f_min/f_peak), np.log(f_max/f_peak), 2001)
exact = cole_cole(log_band, alpha)

h = brentq(lambda x: sharp_bound(alpha, x)-tolerance/2, 0.2, 3.0)
h *= 1-1e-10                                    # stay on the safe side
q = np.exp(-pi**2/h)


def end_bound(n, spacing, factor):
    return (min(1.0, factor*np.exp(-(n+1)*spacing))
            * tail_mass(n*spacing, alpha))


def choose_end(factor):
    n = 0
    while end_bound(n, h, factor) > tolerance/4:
        n += 1
    return n


n_fast = choose_end(f_max/f_peak)
n_slow = choose_end(f_peak/f_min)


def dropped_nodes(n, spacing):
    last = n+int(np.ceil(45/(alpha*spacing)))
    return spacing*np.arange(n+1, last+1)


def finite_ladder(log_w, spacing, nf, ns):
    u = spacing*np.arange(-nf, ns+1)
    w = spacing*spectrum(u, alpha)
    lump = spacing*np.sum(spectrum(dropped_nodes(nf, spacing), alpha))
    return lump+debye(log_w, u) @ w, u, w, lump


ladder, u_nodes, weights, lump = finite_ladder(log_band, h, n_fast, n_slow)
assert np.all(weights > 0) and lump > 0
full = infinite_ladder(log_band, alpha, h)
spacing_error = np.max(abs(full-exact))
truncation_error = np.max(abs(ladder-full))
total_error = np.max(abs(ladder-exact))
u_fast, u_slow = -dropped_nodes(n_fast, h), dropped_nodes(n_slow, h)
fast_error = np.max(abs((1-debye(log_band, u_fast))
                        @ (h*spectrum(u_fast, alpha))))
slow_error = np.max(abs(debye(log_band, u_slow)
                        @ (h*spectrum(u_slow, alpha))))
fast_bound = end_bound(n_fast, h, f_max/f_peak)
slow_bound = end_bound(n_slow, h, f_peak/f_min)
assert fast_error <= fast_bound and slow_error <= slow_bound
assert truncation_error <= fast_bound+slow_bound
assert spacing_error <= sharp_bound(alpha, h)
assert total_error <= tolerance
peak_ratio = abs(infinite_ladder(np.array([0.0]), alpha, h)[0]
                 - cole_cole(0.0, alpha))/sharp_bound(alpha, h)
assert 0.99 < peak_ratio <= 1
loss_error = np.max(abs(ladder.imag/exact.imag-1))
static_deficit = h*np.sum(spectrum(u_slow, alpha))

# ---- relative ripple of the loss far from the peak, alpha below one half ----
ripple_rule = 4*np.cos(pi*alpha/2)*q
ripples = []
for center in (-25.0, 25.0):
    lw = center+np.linspace(0, h, 401)
    ref = cole_cole(lw, alpha)
    ripples.append(np.max(abs(
        infinite_ladder(lw, alpha, h).imag/ref.imag-1)))
    assert abs(ripples[-1]/ripple_rule-1) < 2e-3

# ---- refine the spacing alone, then extend the range alone ----
refined = []
for r in (1, 2, 4):
    approx = finite_ladder(log_band, h/r, r*n_fast, r*n_slow)[0]
    refined.append(np.max(abs(approx-exact)))
floor = approx-infinite_ladder(log_band, alpha, h/4)
assert np.max(abs((approx-exact)-floor)) < 1e-12
assert refined[-1] > 1e-7
extended = np.max(abs(
    finite_ladder(log_band, h, 2*n_fast, 2*n_slow)[0]-exact))
assert abs(extended/spacing_error-1) < 1e-2

# ---- plain truncation, no lumping, valid down to zero frequency ----
n_plain = 0
while 2*tail_mass(n_plain*h, alpha) > tolerance/2:
    n_plain += 1
u_plain = h*np.arange(-n_plain, n_plain+1)
wide = np.linspace(-60, 60, 1201)
plain_error = np.max(abs(debye(wide, u_plain)
                         @ (h*spectrum(u_plain, alpha))
                         - cole_cole(wide, alpha)))
assert plain_error <= tolerance

# ---- RC branches of a film capacitor ----
thickness, area = 100e-9, 1e-6                  # m, m^2
c_vacuum = const.epsilon_0*area/thickness
C = c_vacuum*strength*weights
Rs = tau0*np.exp(u_nodes)/C
omega = np.exp(log_band)/tau0
admittance = 1j*omega*c_vacuum*(eps_inf+strength*lump)
for r_k, c_k in zip(Rs, C):
    admittance = admittance+1/(r_k+1/(1j*omega*c_k))
target = 1j*omega*c_vacuum*(eps_inf+strength*exact)
circuit_error = np.max(abs(admittance/target-1))
assert circuit_error < tolerance*strength/eps_inf

# ---- neglected effects, rough inputs, as fractions of the strength ----
T, barrier = 300.0, 0.8                         # K, eV
kB_eV = const.k/const.e


def warming(dT):
    shift = -barrier/kB_eV*(1/T-1/(T+dT))
    return np.max(abs(cole_cole(log_band+shift, alpha)-exact))


def skew_change(shift):
    skew = cole_cole(log_band+shift, alpha)**0.9
    return np.max(abs(skew-exact))


skew = minimize_scalar(skew_change, bounds=(-2, 2), method="bounded").fun
sigma = 1e-14                                   # S/m
conduction = sigma/(const.epsilon_0*2*pi*f_min*strength)
field, dipole_D = 0.5e8, 1.7                    # V/m, debye
x = dipole_D*1e-21/const.c*field/(const.k*T)
saturation = 1-3*(1/np.tanh(x)-1/x)/x
tau_micro = 1e-12                               # s
micro_weight = tail_mass(np.log(tau0/tau_micro), alpha)

print(f"alpha {alpha}, strength {strength}, eps_infinity {eps_inf}")
print(f"peak {f_peak:g} Hz, band {f_min:g} to {f_max:g} Hz")
print(f"tau0 = {tau0*1e3:.3f} ms; tolerance/strength = {tolerance:.1e}")
print(f"largest spectral-integral deviation = {spectral_dev:.1e}")
for a, (got, expected) in rates.items():
    print(f"decay rate, alpha={a}: measured {got:.4f}, law {expected:.4f}")
print(f"amplitude A = {amplitude(alpha):.4f}; q = {q:.4e}")
print(f"spacing h = {h:.4f} = {h/np.log(10):.4f} decades")
print(f"general bound at this h = {general_bound(alpha, h):.3e}")
print(f"sharp spacing bound = {sharp_bound(alpha, h):.4e}")
print(f"spacing error in band = {spacing_error:.4e}")
print(f"error at peak / sharp bound = {peak_ratio:.5f}")
print(f"nodes on fast side {n_fast}, slow side {n_slow}")
print(f"number of Debye terms = {len(weights)}")
print(f"tau range = {tau0*np.exp(u_nodes[0]):.3e} to "
      f"{tau0*np.exp(u_nodes[-1]):.3e} s")
print(f"fast end: error {fast_error:.3e}, bound {fast_bound:.3e}")
print(f"slow end: error {slow_error:.3e}, bound {slow_bound:.3e}")
print(f"truncation error, both ends = {truncation_error:.3e}")
print(f"total error / strength = {total_error:.3e}")
print(f"total error in permittivity = {total_error*strength:.3e}")
print(f"largest relative loss error in band = {100*loss_error:.3f} %")
print(f"fast weight moved to eps_infinity = {lump:.4e}")
print(f"corrected eps_infinity = {eps_inf+strength*lump:.5f}")
print(f"static deficit / strength = {static_deficit:.4e}")
print(f"wing ripple: rule {ripple_rule:.4e}, low-frequency side "
      f"{ripples[0]:.4e}, high {ripples[1]:.4e}")
for r, e in zip((1, 2, 4), refined):
    print(f"fixed range, spacing h/{r}: total error {e:.4e}")
print(f"fixed spacing, doubled range: total error {extended:.4e}")
print(f"plain all-frequency ladder: {len(u_plain)} terms, "
      f"error {plain_error:.3e}")
print(f"film {thickness*1e9:.0f} nm, {area*1e6:.0f} mm2: "
      f"vacuum capacitance {c_vacuum*1e12:.2f} pF")
for label, j in (("fastest", 0), ("central", n_fast), ("slowest", -1)):
    print(f"{label} branch: weight {weights[j]:.4e}, "
          f"C {C[j]*1e12:.4e} pF, R {Rs[j]:.4e} ohm")
print(f"largest relative admittance error = {circuit_error:.3e}")
print("neglected effects / strength (rough inputs):")
print(f"  warming from {T:.0f} K, barrier {barrier} eV: "
      f"1 K {warming(1):.3e}, 20 K {warming(20):.3e}")
print(f"  peak asymmetry, outer exponent 0.9, only time constant refitted: {skew:.3e}")
print(f"  dc conduction {sigma/100:.0e} S/cm at {f_min} Hz: "
      f"{conduction:.3e}")
print(f"  dipole saturation (total polarization), {dipole_D} D, {field/1e8} MV/cm: "
      f"{saturation:.3e}")
print(f"  weight at tau below {tau_micro*1e12:.0f} ps: {micro_weight:.3e}")
print("all tests passed")
```

Running it gives:

```
alpha 0.45, strength 1.6, eps_infinity 2.6
peak 10 Hz, band 0.01 to 1e+06 Hz
tau0 = 15.915 ms; tolerance/strength = 1.0e-04
largest spectral-integral deviation = 1.2e-16
decay rate, alpha=0.45: measured 9.8697, law 9.8696
decay rate, alpha=0.8: measured 4.9349, law 4.9348
amplitude A = 1.0773; q = 4.6403e-05
spacing h = 0.9891 = 0.4296 decades
general bound at this h = 1.034e-03
sharp spacing bound = 5.0000e-05
spacing error in band = 4.9991e-05
error at peak / sharp bound = 0.99982
nodes on fast side 15, slow side 12
number of Debye terms = 28
tau range = 5.732e-09 to 2.273e+03 s
fast end: error 4.413e-06, bound 1.179e-05
slow end: error 3.260e-06, bound 8.706e-06
truncation error, both ends = 4.413e-06
total error / strength = 4.999e-05
total error in permittivity = 7.998e-05
largest relative loss error in band = 0.136 %
fast weight moved to eps_infinity = 6.9881e-04
corrected eps_infinity = 2.60112
static deficit / strength = 2.6552e-03
wing ripple: rule 1.4114e-04, low-frequency side 1.4115e-04, high 1.4115e-04
fixed range, spacing h/1: total error 4.9988e-05
fixed range, spacing h/2: total error 6.7263e-06
fixed range, spacing h/4: total error 8.1760e-06
fixed spacing, doubled range: total error 4.9991e-05
plain all-frequency ladder: 49 terms, error 6.182e-05
film 100 nm, 1 mm2: vacuum capacitance 88.54 pF
fastest branch: weight 3.9170e-04, C 5.5490e-02 pF, R 1.0329e+05 ohm
central branch: weight 1.3445e-01, C 1.9047e+01 pF, R 8.3557e+08 ohm
slowest branch: weight 1.4872e-03, C 2.1069e-01 pF, R 1.0790e+16 ohm
largest relative admittance error = 2.359e-05
neglected effects / strength (rough inputs):
  warming from 300 K, barrier 0.8 eV: 1 K 1.314e-02, 20 K 2.419e-01
  peak asymmetry, outer exponent 0.9, only time constant refitted: 1.132e-02
  dc conduction 1e-16 S/cm at 0.01 Hz: 1.123e-02
  dipole saturation (total polarization), 1.7 D, 0.5 MV/cm: 3.122e-04
  weight at tau below 1 ps: 1.792e-05
all tests passed
```
